\section*{The CIS Gradient: Unrelaxed and Relaxed Difference Densities and the Z-Vector}

\section{Theorem and assumptions}

Let $\xi$ be a nuclear coordinate. The energy gradient of a singlet excited state in configuration interaction with single excitations (CIS) is
\begin{align}
\frac{dE}{d\xi}={}&\frac{dE_{\rm HF}}{d\xi}+\mathrm{Tr}\,P F^{(\xi)}
-\mathrm{Tr}\,W'S^{\xi}\nonumber\\
&+\sum_{\mu\nu\lambda\sigma}T_{\mu\nu}T_{\lambda\sigma}
\left[2(\mu\nu|\lambda\sigma)^\xi-(\mu\lambda|\nu\sigma)^\xi\right],
\label{main}
\end{align}
where $P=P^\Delta+Z$ is the relaxed difference density. Its unrelaxed part $P^\Delta$ belongs to the wavefunction. Its occupied--virtual part $Z$ comes from one linear equation and carries the response of the orbitals. The negative and positive parts of $P^\Delta$ are the detachment and attachment densities, and they equal minus its occupied block and its virtual block, respectively.

The assumptions are these. The reference is a closed-shell restricted Hartree--Fock (RHF) determinant $\Phi$ with real orbitals and an invertible orbital Hessian, defined in (\ref{zvec}). The CIS state is normalized, is not degenerate with another singlet CIS state, and uses all single excitations. The basis functions are linearly independent and may move with the nuclei. Hartree atomic units are used.

Indices $i,j,k$ denote doubly occupied orbitals, $a,b,c$ virtual ones, $p,q,r,s$ any orbitals, and Greek letters basis functions. The coefficients $C=(C_o,C_v)$ satisfy $C^TSC=1$. Two-electron integrals are in charge-density order, and
\begin{align}
D&=2C_oC_o^T,\qquad F=h+G[D],\nonumber\\
G[X]_{\mu\nu}&=\sum_{\lambda\sigma}X_{\lambda\sigma}
\left[(\mu\nu|\lambda\sigma)-\tfrac12(\mu\lambda|\nu\sigma)\right].
\label{fock}
\end{align}
A superscript $\xi$ on an integral means its derivative, including the motion of the basis functions, and $F^{(\xi)}=h^\xi+G^\xi[D]$ is taken at fixed $D$. A density $P$ in the orbital basis becomes $CPC^T$ in the atomic basis; an operator $F$ in the atomic basis becomes $C^TFC$ in the orbital basis. The same letter serves for both, so traces can be taken in either basis.

\section{Lemma 1: energy and unrelaxed density}

The state is
\begin{equation}
|\Psi\rangle=\sum_{ia}t_{ia}|ia\rangle,\quad
|ia\rangle=\frac1{\sqrt2}\sum_{\tau}a^\dagger_{a\tau}a_{i\tau}|\Phi\rangle,
\quad \sum_{ia}t_{ia}^2=1,
\end{equation}
with $\tau$ the spin. By the Slater--Condon rules, two single excitations of equal spin have the matrix element $\delta_{ij}F_{ab}-\delta_{ab}F_{ij}+(ia|jb)-(ij|ab)$ of $H-E_{\rm HF}$. For opposite spins only $(ia|jb)$ remains. The singlet combination contains two elements of each kind, with a prefactor $1/2$, so
\begin{equation}
\omega=\sum_{ijab}t_{ia}t_{jb}\left[\delta_{ij}F_{ab}-\delta_{ab}F_{ij}
+2(ia|jb)-(ij|ab)\right].
\label{omega}
\end{equation}
The total energy is $E=E_{\rm HF}+\omega$. This expectation value holds for any orthonormal orbitals, since $F_{ia}$ connects states whose excitation levels differ by one. At the RHF solution $F_{ia}=0$, and the reference does not mix with the singles.

For the density, let $E_{pq}=\sum_\tau a^\dagger_{p\tau}a_{q\tau}$. The commutator $[E_{pq},E_{rs}]=\delta_{qr}E_{ps}-\delta_{ps}E_{rq}$ gives
\begin{align}
E_{ab}|jc\rangle&=\delta_{bc}|ja\rangle,\nonumber\\
E_{ij}|kc\rangle&=2\delta_{ij}|kc\rangle-\delta_{ik}|jc\rangle .
\end{align}
We take the expectation value in $\Psi$ and subtract the reference density $2\delta_{ij}$:
\begin{equation}
P^\Delta_{ij}=-(tt^T)_{ij},\qquad P^\Delta_{ab}=(t^Tt)_{ab},
\qquad P^\Delta_{ia}=0 .
\label{pdelta}
\end{equation}
The last block vanishes because $E_{ia}$ changes the excitation level. The transition density is $\langle\Psi|E_{ai}|\Phi\rangle=\sqrt2\,t_{ia}$. With $T=C_o t C_v^T$, which is this density divided by $\sqrt2$, equation (\ref{omega}) becomes
\begin{align}
\omega&=\mathrm{Tr}\,P^\Delta F+A[T],\nonumber\\
A[T]&=\sum_{\mu\nu\lambda\sigma}T_{\mu\nu}T_{\lambda\sigma}
\left[2(\mu\nu|\lambda\sigma)-(\mu\lambda|\nu\sigma)\right].
\label{compact}
\end{align}
The first term is the mean-field cost of moving an electron. The second holds the Coulomb integral of the transition density with itself, which is twice its electrostatic self-energy, and the electron--hole attraction.

\section{Lemma 2: detachment and attachment}

Any real symmetric matrix has a unique decomposition $X=X_+-X_-$ with $X_\pm$ positive semidefinite and $X_+X_-=0$. For a difference density in an orthonormal basis, $X_-$ is the detachment density and $X_+$ the attachment density. For the unrelaxed CIS density,
\begin{equation}
X_-=\begin{pmatrix}tt^T&0\\0&0\end{pmatrix},\qquad
X_+=\begin{pmatrix}0&0\\0&t^Tt\end{pmatrix}.
\label{ad}
\end{equation}

\textit{Proof.} For any vector $v$, $v^Ttt^Tv=|t^Tv|^2\ge0$, and likewise for $t^Tt$. The two matrices in (\ref{ad}) have product zero, and their difference is $P^\Delta$. Uniqueness gives the claim.

Both traces equal $\sum t_{ia}^2=1$: one electron is moved. If $t=U\,\mathrm{diag}(s_k)\,V^T$ is the singular-value decomposition, then $tt^T$ and $t^Tt$ share the nonzero eigenvalues $s_k^2$. Each detachment orbital therefore has an attachment partner of equal weight. For a single amplitude $t_{ia}=1$ these are the orbitals $i$ and $a$.

\section{Lemma 3: which orbital changes matter}

Let $C_0$ be the orbitals at the reference geometry. Every orthonormal set near it can be written
\begin{equation}
C(\xi,\kappa)=C_0\left[C_0^TS(\xi)C_0\right]^{-1/2}e^{\kappa},
\qquad \kappa^T=-\kappa .
\label{connection}
\end{equation}
The square root restores orthonormality when the overlap changes, and $\kappa$ rotates the orbitals. In the total derivative of $E$, only the rotations $\kappa_{ai}$ between occupied and virtual orbitals need a response.

\textit{Proof.} At fixed orbitals, stationarity of $\omega$ under the norm constraint means $\partial\omega/\partial t_{ia}=2\omega t_{ia}$. Since the norm stays one, $\sum t_{ia}\,dt_{ia}=0$, and the change of amplitudes contributes nothing. Next, the replacements $C_o\to C_oU$, $C_v\to C_vV$, $t\to U^TtV$ with orthogonal $U,V$ leave $D$, $T$ and $P^\Delta$ in the atomic basis unchanged, hence also $E$. A rotation within a block at fixed $t$ is therefore equivalent to a norm-preserving change of $t$, whose first-order effect is zero.

If some orbitals are excluded from the excitations, this argument fails for rotations between excluded and included orbitals, and further constraints are needed.

\section{Lemma 4: the Z-vector equation}

The orbitals obey $F_{ai}=0$ at every geometry. Adding these zeros with multipliers does not change the energy along the path:
\begin{equation}
L=E_{\rm HF}+\omega+2\sum_{ai}Z_{ai}F_{ai}
=E_{\rm HF}+\mathrm{Tr}\,PF+A[T].
\label{lag}
\end{equation}
Here $Z$ is symmetric with $Z_{ia}=Z_{ai}$ and no other blocks, which accounts for the factor 2. If $Z$ is chosen so that $\partial L/\partial\kappa_{ai}=0$, then $dE/d\xi=\partial L/\partial\xi$ at fixed $\kappa$ and $t$.

We differentiate $L$ with respect to $C$, holding the numbers $P_{pq}$ and $t_{ia}$ fixed.

First, $E_{\rm HF}=\frac12\mathrm{Tr}D(h+F)+V_{nn}$, with $V_{nn}$ the nuclear repulsion. Since $\mathrm{Tr}\,D\,G[dD]=\mathrm{Tr}\,dD\,G[D]$, we have $dE_{\rm HF}=\mathrm{Tr}\,dD\,F$. With $dD=2(dC_oC_o^T+C_odC_o^T)$ the derivative with respect to $C_{\mu i}$ is $4(FC)_{\mu i}$.

Second, $\mathrm{Tr}\,P\,C^TFC$ depends on $C$ explicitly, which gives $2(FCP)_{\mu q}$, and through $D$ inside $F$. The latter part is $\mathrm{Tr}\,P\,G[dD]=\mathrm{Tr}\,dD\,G[P]$, which gives $4(G[P]C)_{\mu i}$ for occupied columns.

Third, define
\begin{equation}
M_{\mu\nu}=\sum_{\lambda\sigma}T_{\lambda\sigma}
\left[2(\mu\nu|\lambda\sigma)-(\mu\lambda|\nu\sigma)\right].
\label{M}
\end{equation}
The bracket is symmetric under exchange of the pairs $\mu\nu$ and $\lambda\sigma$, so $dA=2\sum M_{\mu\nu}\,dT_{\mu\nu}$. Both $C_o$ and $C_v$ occur in $T$.

Let $Y_{pq}=\sum_\mu C_{\mu p}\,\partial L/\partial C_{\mu q}$. Collecting the three parts gives
\begin{align}
Y_{pi}&=4F_{pi}+2(FP)_{pi}+4G[P]_{pi}+2\sum_aM_{pa}t_{ia},\nonumber\\
Y_{pa}&=2(FP)_{pa}+2\sum_iM_{ip}t_{ia}.
\label{Y}
\end{align}
A rotation changes the orbitals by $dC_i=\sum_aC_a\kappa_{ai}$ and $dC_a=-\sum_iC_i\kappa_{ai}$. Hence $\partial L/\partial\kappa_{ai}=Y_{ai}-Y_{ia}$.

For canonical orbitals, $F_{pq}=\varepsilon_p\delta_{pq}$, and
\begin{align}
Y_{ai}&=2\varepsilon_aZ_{ai}+4G[P^\Delta+Z]_{ai}+2\sum_bM_{ab}t_{ib},\nonumber\\
Y_{ia}&=2\varepsilon_iZ_{ai}+2\sum_jM_{ji}t_{ja}.
\end{align}
The terms without $Z$ define the orbital gradient of the excitation energy,
\begin{equation}
\frac{\partial\omega}{\partial\kappa_{ai}}=2\Lambda_{ai},\quad
\Lambda_{ai}=2G[P^\Delta]_{ai}+\sum_bM_{ab}t_{ib}-\sum_jM_{ji}t_{ja}.
\label{lambda}
\end{equation}
The RHF energy adds nothing here because $F_{ai}=0$. For the terms with $Z$, both orders of the index pair contribute to $G$:
\begin{equation}
2G[Z]_{ai}=\sum_{bj}\left[4(ai|bj)-(ab|ij)-(aj|ib)\right]Z_{bj}.
\end{equation}
Setting $\frac12(Y_{ai}-Y_{ia})=0$ yields the Z-vector equation
\begin{align}
\sum_{bj}H_{ai,bj}Z_{bj}&=-\Lambda_{ai},\nonumber\\
H_{ai,bj}&=\delta_{ab}\delta_{ij}(\varepsilon_a-\varepsilon_i)
+4(ai|bj)-(ab|ij)-(aj|ib).
\label{zvec}
\end{align}
If the lowest eigenvalue of $H$ approaches zero from above, the RHF solution is about to lose its stability against real closed-shell rotations. $Z$ then diverges if $\Lambda$ keeps a component along the corresponding rotation; symmetry can make this component vanish.

\section{Proof of the theorem}

It remains to differentiate $L$ with respect to $\xi$ at fixed $\kappa$ and $t$. The explicit integral derivatives are
\begin{equation}
\mathrm{Tr}\,Dh^\xi+\tfrac12\mathrm{Tr}\,DG^\xi[D]+V_{nn}^\xi
+\mathrm{Tr}\,PF^{(\xi)}+A^{(\xi)}[T],
\end{equation}
where $A^{(\xi)}$ is the last sum in (\ref{main}). The coefficients also change through the square root in (\ref{connection}), whose first-order expansion is $\partial C/\partial\xi=-\frac12CS^\xi$, with $S^\xi$ in the orbital basis. This contributes
\begin{equation}
\sum_{\mu q}\frac{\partial L}{\partial C_{\mu q}}
\left(-\frac12\sum_pC_{\mu p}S^\xi_{pq}\right)
=-\frac12\sum_{pq}Y_{pq}S^\xi_{pq}=-\mathrm{Tr}\,WS^\xi,
\end{equation}
with $W=\frac12Y$. The matrix $Y$ is symmetric: its occupied--virtual part by (\ref{zvec}), its diagonal blocks by Lemma 3. The multiplier term does not spoil the latter, since a rotation within a block turns zeros $F_{ai}$ into combinations of zeros.

The term $4F_{pi}$ in (\ref{Y}) gives $W^0_{ij}=2\varepsilon_i\delta_{ij}$. Together with the first three explicit terms it forms
\begin{equation}
\frac{dE_{\rm HF}}{d\xi}=\mathrm{Tr}\,Dh^\xi+\tfrac12\mathrm{Tr}\,DG^\xi[D]
+V_{nn}^\xi-\mathrm{Tr}\,W^0S^\xi .
\end{equation}
The remainder $W'=W-W^0$ is
\begin{align}
W'_{ij}&=\varepsilon_iP_{ij}+2G[P]_{ij}+\sum_aM_{ia}t_{ja},\nonumber\\
W'_{ab}&=\varepsilon_aP_{ab}+\sum_iM_{ia}t_{ib},\nonumber\\
W'_{ia}&=W'_{ai}=\varepsilon_iZ_{ai}+\sum_jM_{ji}t_{ja}.
\end{align}
This proves (\ref{main}).

\section{Remarks and special cases}

\subsection{One solve for all perturbations}

Let $B^\xi_{ai}$ be the derivative of $F_{ai}$ at $\kappa=0$ under the connection (\ref{connection}). Keeping $F_{ai}=0$ requires $H\kappa^\xi=-B^\xi$, so the response contributes
\begin{equation}
2\Lambda\cdot\kappa^\xi=-2\Lambda\cdot H^{-1}B^\xi=2Z\cdot B^\xi,
\label{interchange}
\end{equation}
because $H$ is symmetric. One solution $Z$ per state replaces one solution $\kappa^\xi$ per coordinate.

The gradient with $Z=0$ depends on the connection. Suppose the orbitals are followed with an additional rotation $\theta_{ai}\,d\xi$. The frozen part then changes by $2\Lambda\cdot\theta$, and $B^\xi$ changes by $H\theta$. The response part changes by $2Z\cdot H\theta=-2\Lambda\cdot\theta$, and the sum is unaffected.

\subsection{Uniform field}

Add $f x$ to the one-electron operator, with $x$ the electron position. Neither overlap nor two-electron integrals depend on $f$, so (\ref{main}) reduces to
\begin{equation}
\frac{d\omega}{df}=\mathrm{Tr}\,Px=\mathrm{Tr}\,P^\Delta x+2\sum_{ai}Z_{ai}x_{ai}.
\label{field}
\end{equation}
The expectation value uses $P^\Delta$, the energy derivative uses $P$. They differ because the orbitals make the reference energy stationary but in general not the excited-state energy. If $\Lambda=0$, then $Z=0$ and both agree.

\subsection{Two orbitals}

With one occupied orbital $i$, one virtual orbital $a$ and $t_{ia}=1$, the pieces of (\ref{lambda}) are $2G[P^\Delta]_{ai}=(ai|aa)-(ai|ii)$, $M_{aa}=(ai|aa)$ and $M_{ii}=(ai|ii)$. Therefore
\begin{equation}
Z_{ai}=-\frac{2\left[(ai|aa)-(ai|ii)\right]}
{\varepsilon_a-\varepsilon_i+3(ai|ai)-(aa|ii)} .
\end{equation}
The numerator compares the repulsion of the transition charge $ai$ with the attached and with the detached charge. It vanishes when $i$ and $a$ have opposite parity under inversion.

\subsection{Triplet states}

For the triplet with equal numbers of up and down spins, the relative sign of the two spin parts is reversed. The elements $(ia|jb)$ cancel, and $2(ia|jb)$ disappears from (\ref{omega}). The same derivation holds with the terms carrying the factor 2 removed from $A$ and $M$; $G$ and $H$ are unchanged. This variant is not included in the numerical tests below.

\subsection{Attachment density after relaxation}

The relaxed density has its own spectral parts. For $0\le Q\le1$,
\begin{equation}
\mathrm{Tr}\,QX=\mathrm{Tr}\,QX_+-\mathrm{Tr}\,QX_-\le\mathrm{Tr}\,X_+ .
\end{equation}
Take $X=P$ and let $Q$ project onto the virtual orbitals. The left side is $\mathrm{Tr}\,t^Tt=1$, so the relaxed attachment trace is at least one. Equality requires $QX_-=0$ and $QX_+=X_+$, hence $QP=P_+=PQ$, which forces $Z=0$. For $Z\neq0$ the trace exceeds one. The excess comes from the orbital response $Z$ and does not signify an additional excited electron.

A single pair with diagonal elements $-\alpha,\beta$ ($\alpha,\beta\ge0$) and coupling $z$ shows the size of the effect. Its positive eigenvalue exceeds $\beta$ by
\begin{equation}
\tfrac12\left[\sqrt{(\alpha+\beta)^2+4z^2}-(\alpha+\beta)\right].
\end{equation}
This is about $z^2/(\alpha+\beta)$ for weak coupling, but $|z|$ when $\alpha=\beta=0$. Orbitals that take no part in the excitation can thus contribute in first order.

\section{A one-dimensional model molecule}

Four electrons move on a line with three centres of charge 1.5, 1.5 and 1.0 at 0, 2 and 4.5 bohr. Every Coulomb interaction has the form $1/\sqrt{r^2+1}$ times the charges. Each centre carries two Gaussians, with exponents 1 and 0.25 bohr$^{-2}$, that move with it. The small basis serves to test the derivatives, not to represent a material, and CIS omits double and higher excitations.

The lowest singlet lies at $\omega=0.4115$ hartree (11.20 eV), and the next at 0.6740 hartree, so the state is well separated from the other singlets. The lowest eigenvalue of $H$ is 0.548 hartree, so the RHF solution is stable against real closed-shell rotations. This says nothing about rotations that differ for the two spins. Their Hessian lacks the term $4(ai|bj)$ and was not computed here. The theorem needs only an invertible $H$. The amplitude from the highest occupied to the lowest virtual orbital is 0.9991. The detachment and attachment eigenvalues are 0.99962 and 0.00038, which sum to one.

The detachment density is centred at 2.6780 bohr and the attachment density at 2.7218 bohr. Their difference, 0.0438 bohr, is $\mathrm{Tr}\,P^\Delta x$. Relaxation lowers the shift to $\mathrm{Tr}\,Px=0.0208$ bohr, the value also found by differentiating recomputed excitation energies in a field. The response term in (\ref{field}) is thus $-0.0230$ bohr and cancels about half of the unrelaxed shift. This proportion was found in the small basis and need not hold in a larger one. The relaxed attachment trace is 1.035.

For the middle centre, the terms are, in the order ground state, $P^\Delta$, $Z$, transition density and overlap, in hartree/bohr,
\begin{equation}
-0.1288+0.3715-0.0423-0.0832-0.1821\approx-0.0648 .
\end{equation}
The rounded terms add to $-0.0649$; the unrounded sum is $-0.06485$. The individual terms are larger than or comparable with their sum, so none can be dropped. With $Z$ omitted under the symmetric connection the result is $-0.0322$, about half the correct value. The response contribution (\ref{interchange}) is $-0.06485+0.03220=-0.03265$. Of this, $-0.04227$ is the explicit $Z$ term, and the remainder, about $+0.0096$, enters through $W'$.

The full gradients on the three centres are $0.0873$, $-0.0648$ and $-0.0224$ hartree/bohr, or $4.49$, $-3.33$ and $-1.15$ eV/\AA. They sum to zero within rounding, as translation of the whole molecule requires. In the ground state the third centre has gradient $+0.0696$, so its force points towards the other two. In the excited state the sign is reversed in this basis and the force points away from them. The reversal need not survive in a larger basis.

Central differences of total energies recomputed at displaced centres agree with the analytic gradient of this state to $10^{-10}$ hartree/bohr; the second singlet was tested in the same way. Determinant algebra confirmed $P^\Delta$, and explicit orbital rotations confirmed $\Lambda$. The values are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
electrons: 4  basis functions: 6
centre charges (e): [1.5 1.5 1. ]
centre positions (bohr): [0.  2.  4.5]
Gaussian exponents (bohr^-2): [1.   0.25]
softening length (bohr): 1
orbital energies (hartree): [-0.823488 -0.457841  0.12361   1.040521  1.558994  2.578398]
RHF total energy (hartree): -3.33100099
lowest CIS excitation energy (hartree): 0.41153618
lowest CIS excitation energy (eV): 11.1985
second CIS excitation energy (hartree): 0.67399732
lowest orbital-Hessian eigenvalue (hartree): 0.547739
amplitudes t from occupied orbital 1: [-0.038563  0.010493  0.012788 -0.010366]
amplitudes t from occupied orbital 2: [ 0.999057 -0.002465 -0.001712 -0.002781]
detachment/attachment eigenvalues: [9.99621e-01 3.79000e-04]
unrelaxed attachment trace: 1.000000
relaxed attachment trace: 1.035366
Z from virtual orbital 1 to occupied 1,2: [-0.114634  0.013485]
Z from virtual orbital 2 to occupied 1,2: [-0.024043 -0.038702]
Z from virtual orbital 3 to occupied 1,2: [-0.000507  0.025997]
Z from virtual orbital 4 to occupied 1,2: [-0.001617 -0.028041]
largest error of Lambda (hartree): 2.7e-10
detachment centroid (bohr): 2.678028
attachment centroid (bohr): 2.721819
unrelaxed position shift Tr P_un x (bohr): 0.043791
relaxed position shift Tr P x (bohr): 0.020838
finite-field position shift (bohr): 0.020838
gradients below in hartree/bohr, for centres 1, 2, 3
ground-state RHF gradient: [ 0.0592115 -0.1287961  0.0695846]
unrelaxed density term: [-0.2282293  0.3714827 -0.1432534]
Z-vector density term: [ 0.0016661 -0.0422654  0.0405992]
transition-density term: [ 0.1481445 -0.0831508 -0.0649937]
overlap term of excitation: [ 0.1064972 -0.1821199  0.0756227]
total with Z omitted: [ 0.0830198 -0.0321988 -0.050821 ]
total CIS gradient, analytic: [ 0.08729   -0.0648494 -0.0224406]
total CIS gradient, numerical: [ 0.08729   -0.0648494 -0.0224406]
second CIS state, analytic: [ 0.2756697 -0.259275  -0.0163947]
second CIS state, numerical: [ 0.2756697 -0.259275  -0.0163947]
largest difference, lowest state: 9.6e-11
total CIS gradient (eV/angstrom): [ 4.4886 -3.3347 -1.1539]
\end{verbatim}
